**Mean-value point of a one-dimensional crystal: test of the second-harmonic error**

For a full, even band $E=E_0+E_1\cos ka+E_2\cos 2ka$ of a crystal with period $a$, the point $k^*=\pi/(2a)$ removes the first harmonic and misses the zone average by exactly $-E_2$. The program takes its example band from a plane-wave diagonalization of a cosine potential, and asserts that the band edges agree with Mathieu characteristic values. It asserts the error formula by adaptive quadrature for three sets of coefficients, and its real-space meaning by diagonalizing small and long rings. Further assertions cover a band with a sine term, the band's own mean point, the harmonic series for the errors of 2-, 4- and 6-point meshes, and a half-filled band. The output shows an error of $-56.9$ meV per spin for the two-harmonic band and $-53.1$ meV for the full band of the same crystal. Four points reduce the latter to $-4.3$ meV and six points to $-0.5$ meV. For the two-harmonic band at half filling the error at $k^*$ is $+92.7$ meV per spin, which shows that the result depends on the band being full.

## Numerical verification

```python
# Result under test: for a full, even band of a 1D crystal of period a,
#   E(theta) = E0 + E1 cos(theta) + E2 cos(2 theta),  theta = k a,
# the point k* = pi/(2a) removes the first harmonic, and
#   E(k*) - (zone average of E) = -E2 exactly.
# With more harmonics E_m the error is -E2 + E4 - E6 + ...
# Example band: lowest band of V(x) = 2 V_G cos(2 pi x / a), by plane waves.
# Energies in eV, lengths in nm; error means estimate minus exact average.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import mathieu_a, mathieu_b, expit

period = 0.54
v_fourier = 0.60
temperature = 300.0
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # eV nm^2
k_boltz = const.k / const.e


def crystal_bands(theta, n_max=10):
    """Two lowest bands from the plane-wave Hamiltonian."""
    theta = np.atleast_1d(np.asarray(theta, dtype=float))
    n = np.arange(-n_max, n_max + 1)
    size = len(n)
    ham = np.zeros((len(theta), size, size))
    wave = (theta[:, None] + 2 * np.pi * n[None, :]) / period
    ham[:, np.arange(size), np.arange(size)] = kinetic * wave**2
    ham += v_fourier * (np.eye(size, k=1) + np.eye(size, k=-1))
    return np.linalg.eigvalsh(ham)[:, :2]


def lowest(theta):
    return crystal_bands(theta)[:, 0]


def two_harmonic(theta, c0, c1, c2):
    return c0 + c1 * np.cos(theta) + c2 * np.cos(2 * theta)


def zone_average(function):
    value = quad(function, -np.pi, np.pi, epsabs=1e-11, epsrel=1e-11,
                 limit=200)[0]
    return value / (2 * np.pi)


def ring_mean(cells, c0, c1, c2, closure):
    """Mean eigenvalue of a real-space ring; closure = +1 or -1."""
    ham = np.eye(cells) * c0
    for site in range(cells):
        for step, hop in ((1, c1 / 2), (-1, c1 / 2), (2, c2 / 2), (-2, c2 / 2)):
            wraps, target = divmod(site + step, cells)
            ham[site, target] += hop * (closure if wraps % 2 else 1)
    return np.linalg.eigvalsh(ham).mean()


# Plane-wave band edges against Mathieu characteristic values
unit = kinetic * (np.pi / period)**2
q = v_fourier / unit
edges = crystal_bands([0.0, np.pi])
assert abs(edges[0, 0] - unit * mathieu_a(0, q)) < 1e-6
assert abs(edges[1, 0] - unit * mathieu_b(1, q)) < 1e-6
assert abs(edges[1, 1] - unit * mathieu_a(1, q)) < 1e-6
width = edges[1, 0] - edges[0, 0]
gap = edges[1, 1] - edges[1, 0]

# Cosine coefficients of the computed band
points = 400
grid = -np.pi + 2 * np.pi * (np.arange(points) + 0.5) / points
both = crystal_bands(grid)
harm = np.array([2 * np.mean(both[:, 0] * np.cos(m * grid))
                 for m in range(81)])
harm[0] /= 2
e0, e1, e2 = harm[:3]

# The first harmonic has exactly two zeros in the zone
sign_changes = np.sum(np.diff(np.sign(np.cos(grid))) != 0)
assert sign_changes == 2
theta_star = brentq(np.cos, 0.1, 3.0)
assert abs(theta_star - np.pi / 2) < 1e-10

# Exact error, by quadrature, for the example and for unrelated bands
for c in ((e0, e1, e2), (1.0, -2.0, 0.7), (-3.0, 0.2, -1.1)):
    mean = zone_average(lambda t: two_harmonic(t, *c))
    assert abs(two_harmonic(theta_star, *c) - mean + c[2]) < 1e-9
    # Real-space rings: two antiperiodic cells, and a long periodic ring
    assert abs(ring_mean(2, *c, -1) - two_harmonic(theta_star, *c)) < 1e-9
    assert abs(ring_mean(60, *c, 1) - mean) < 1e-9
mean_two = zone_average(lambda t: two_harmonic(t, e0, e1, e2))
estimate_two = two_harmonic(theta_star, e0, e1, e2)
error_two = estimate_two - mean_two
error_gamma = two_harmonic(0.0, e0, e1, e2) - mean_two
pair_gamma = np.mean(two_harmonic(np.array([0, np.pi]), e0, e1, e2))
error_pair_gamma = pair_gamma - mean_two
assert abs(error_pair_gamma - e2) < 1e-9

# A band that is not even: one point fails, the pair succeeds
sine = 0.1


def skew(t):
    return two_harmonic(t, e0, e1, e2) + sine * np.sin(t)


mean_skew = zone_average(skew)
error_skew_one = skew(theta_star) - mean_skew
error_skew_pair = (skew(theta_star) + skew(-theta_star)) / 2 - mean_skew
assert abs(error_skew_one - (sine - e2)) < 1e-9
assert abs(error_skew_pair + e2) < 1e-9

# The band's own mean point, by root finding and by the quadratic formula
own_theta = brentq(lambda t: two_harmonic(t, e0, e1, e2) - mean_two, 0, np.pi)
own_cos = 2 * e2 / (e1 + np.sign(e1) * np.sqrt(e1**2 + 8 * e2**2))
assert abs(e1) > abs(e2)
assert abs(np.cos(own_theta) - own_cos) < 1e-8

# Full crystal band: direct mesh sums against the harmonic series
mean_full = zone_average(lambda t: lowest(t)[0])
assert abs(mean_full - e0) < 1e-8
mesh_error = {}
for n_mesh in (2, 4, 6):
    mesh = -np.pi + (2 * np.arange(n_mesh) + 1) * np.pi / n_mesh
    mesh_error[n_mesh] = lowest(mesh).mean() - mean_full
    series = sum((-1)**j * harm[j * n_mesh]
                 for j in range(1, 80 // n_mesh + 1))
    assert abs(mesh_error[n_mesh] - series) < 1e-8
    if n_mesh == 4:
        four_two = two_harmonic(mesh, e0, e1, e2).mean() - mean_two
        assert abs(four_two) < 1e-9

# Half filling: fill the lowest half of the levels explicitly
assert e1 < 0 and abs(e1) > 4 * abs(e2)
n_fine = 20000
fine = -np.pi + 2 * np.pi * (np.arange(n_fine) + 0.5) / n_fine
levels = np.sort(two_harmonic(fine, e0, e1, e2))
half_exact = levels[:n_fine // 2].sum() / n_fine
half_error = estimate_two / 2 - half_exact
assert abs(half_exact - (e0 / 2 + e1 / np.pi)) < 1e-6
assert abs(half_error - (-e2 / 2 - e1 / np.pi)) < 1e-6

# Thermal holes with the chemical potential at midgap
midgap = (edges[1, 0] + edges[1, 1]) / 2
holes = expit((both[:, 0] - midgap) / (k_boltz * temperature)).mean()

# Separable cube: compare the band edges directly
cube_top = 3 * edges[1, 0]
cube_next_bottom = 2 * edges[0, 0] + edges[1, 1]
cube_overlap = cube_top - cube_next_bottom
cube_error = 3 * mesh_error[2]

print(f"period a = {period:.2f} nm")
print(f"potential coefficient V_G = {v_fourier:.2f} eV")
print(f"hbar^2/(2m) = {kinetic:.6f} eV nm^2")
print(f"mean-value point k* = {theta_star / period:.4f} 1/nm")
print(f"lowest band, bottom (k=0) = {edges[0, 0]:.5f} eV")
print(f"lowest band, top (k=pi/a) = {edges[1, 0]:.5f} eV")
print(f"lowest band width = {width:.5f} eV")
print(f"gap to next band = {gap:.5f} eV")
print(f"E0 = {e0:.5f} eV")
for m in range(1, 7):
    print(f"E{m} = {1000 * harm[m]:.3f} meV")
print("Two-harmonic band:")
print(f"  zone average by quadrature = {mean_two:.5f} eV")
print(f"  value at k* = {estimate_two:.5f} eV")
print(f"  error at k* = {1000 * error_two:.3f} meV")
print(f"  error at k* = {1000 * error_two / hartree_ev:.4f} mHa")
print(f"  error for two electrons per cell = {2000 * error_two:.3f} meV")
print(f"  error at k=0 alone = {1000 * error_gamma:.3f} meV")
print(f"  error of pair k=0, pi/a = {1000 * error_pair_gamma:.3f} meV")
print(f"  band's own mean point: cos(ka) = {own_cos:.5f}")
print(f"  band's own mean point: k = {own_theta / period:.4f} 1/nm")
print(f"  added sine amplitude (test) = {1000 * sine:.1f} meV")
print(f"  with sine: error at +k* only = {1000 * error_skew_one:.3f} meV")
print(f"  with sine: error of pair +-k* = {1000 * error_skew_pair:.3f} meV")
print(f"  half filled: exact energy per spin = {half_exact:.5f} eV")
print(f"  half filled: error per spin at k* = {1000 * half_error:.3f} meV")
print("Full band of the crystal, all harmonics:")
for n_mesh, err in mesh_error.items():
    print(f"  error of {n_mesh}-point shifted mesh = {1000 * err:.4f} meV")
print(f"  part beyond E2 at k* = {1000 * (mesh_error[2] + e2):.3f} meV")
print(f"temperature = {temperature:.0f} K")
print(f"thermal holes per cell and spin = {holes:.2e}")
print(f"separable cube: band error at k* = {1000 * cube_error:.3f} meV")
print(f"separable cube: overlap with next band = {cube_overlap:.4f} eV")
print("tests ok")
```

Printed output:

```
period a = 0.54 nm
potential coefficient V_G = 0.60 eV
hbar^2/(2m) = 0.038100 eV nm^2
mean-value point k* = 2.9089 1/nm
lowest band, bottom (k=0) = -0.13643 eV
lowest band, top (k=pi/a) = 0.65663 eV
lowest band width = 0.79306 eV
gap to next band = 1.19596 eV
E0 = 0.19819 eV
E1 = -380.611 meV
E2 = 56.942 meV
E3 = -14.203 meV
E4 = 4.335 meV
E5 = -1.474 meV
E6 = 0.536 meV
Two-harmonic band:
  zone average by quadrature = 0.19819 eV
  value at k* = 0.14124 eV
  error at k* = -56.942 meV
  error at k* = -2.0926 mHa
  error for two electrons per cell = -113.884 meV
  error at k=0 alone = -323.669 meV
  error of pair k=0, pi/a = 56.942 meV
  band's own mean point: cos(ka) = -0.14345
  band's own mean point: k = 3.1754 1/nm
  added sine amplitude (test) = 100.0 meV
  with sine: error at +k* only = 43.058 meV
  with sine: error of pair +-k* = -56.942 meV
  half filled: exact energy per spin = -0.02206 eV
  half filled: error per spin at k* = 92.681 meV
Full band of the crystal, all harmonics:
  error of 2-point shifted mesh = -53.0741 meV
  error of 4-point shifted mesh = -4.2569 meV
  error of 6-point shifted mesh = -0.5340 meV
  part beyond E2 at k* = 3.868 meV
temperature = 300 K
thermal holes per cell and spin = 6.32e-12
separable cube: band error at k* = -159.222 meV
separable cube: overlap with next band = 0.3902 eV
tests ok
```
